# Why side groups can make nearly 90-degree superexchange antiferromagnetic: test program

```python
"""Side groups and nearly 90-degree superexchange in a Cu-O-Cu bridge.

Result under test: bonding an empty side orbital to the ligand orbital p_b
raises its hole energy above that of p_c. Without O-O hopping, the two
superexchange paths then no longer cancel at 90 degrees, and J is driven toward
antiferromagnetism. O-O hopping makes the paths unequal by itself. In the small
cluster J then hardly moves at exactly that angle, but it still rises at ANGLE.

J = E(triplet) - E(singlet), positive for antiferromagnetism.
p_b points along the bridge bisector, p_c along the chain.
All one-particle energies are hole energies relative to the Cu d level.
tau = beta^2/D_b - gamma^2/D_c is the hopping through one oxygen, where beta
and gamma are Cu-p_b and Cu-p_c hoppings and D_b, D_c are the p hole levels.
Parameters are rough model values in the regime of CuGeO3.
"""
from functools import lru_cache
from itertools import combinations
import numpy as np
from scipy.constants import e, k as k_boltzmann
from scipy.optimize import brentq
from scipy.sparse import csr_matrix, identity, kron
from scipy.sparse.linalg import eigsh

BOND = 1.94          # Cu-O length, angstrom
ANGLE = 98.0         # Cu-O-Cu angle, degrees
DELTA = 3.5          # mean charge-transfer energy, eV
T_PD = 1.1           # Cu-O sigma hopping at 90 degrees, eV
U_D = 8.5            # Cu repulsion, eV
U_P = 4.0            # O repulsion in one orbital, eV
J_P = 0.6            # O Hund exchange, eV
PI_RATIO = 0.45      # -V_pd_pi / V_pd_sigma
K_PD = 0.05          # direct Cu-O exchange, eV
PP_SIGMA = 0.9       # O-O sigma hopping at PP_LENGTH, eV
PP_PI = -0.25        # O-O pi hopping at PP_LENGTH, eV
PP_LENGTH = 2.5      # reference O-O length, angstrom
G_SIDE = 3.0         # O p_b to Ge hopping, eV
W_SIDE = 8.0         # electron transfer energy, filled O p to Ge, eV
V_PD = 1.0           # Cu-O repulsion used in a sensitivity check, eV
TILT = 20.0          # Ge tilt out of the plane, taken only as weaker p_b-Ge hopping, degrees


@lru_cache(maxsize=None)
def transfer_operators(n_orbitals, n_particles):
    """Matrices of c_i^dagger c_j for one spin species."""
    states = [sum(1 << i for i in occupied)
              for occupied in combinations(range(n_orbitals), n_particles)]
    index = {state: position for position, state in enumerate(states)}
    operators = {}
    for i in range(n_orbitals):
        for j in range(n_orbitals):
            rows, columns, values = [], [], []
            for column, state in enumerate(states):
                if not (state >> j) & 1:
                    continue
                removed = state ^ (1 << j)
                if (removed >> i) & 1:
                    continue
                swaps = bin(state & ((1 << j) - 1)).count("1")
                swaps += bin(removed & ((1 << i) - 1)).count("1")
                rows.append(index[removed | (1 << i)])
                columns.append(column)
                values.append((-1.0) ** swaps)
            operators[i, j] = csr_matrix(
                (values, (rows, columns)), shape=(len(states), len(states)))
    return operators


def many_body(one_body, repulsion, pairs, n_up, n_down):
    """Hamiltonian with density, exchange and optional pair-hopping terms."""
    n = len(one_body)
    up = transfer_operators(n, n_up)
    down = transfer_operators(n, n_down)
    eye_up = identity(up[0, 0].shape[0], format="csr")
    eye_down = identity(down[0, 0].shape[0], format="csr")
    h_up = csr_matrix(eye_up.shape)
    h_down = csr_matrix(eye_down.shape)
    for i, j in zip(*np.nonzero(one_body)):
        h_up = h_up + one_body[i, j] * up[i, j]
        h_down = h_down + one_body[i, j] * down[i, j]
    for a, b, density, exchange, _ in pairs:
        h_up = h_up + (density - exchange) * (up[a, a] @ up[b, b])
        h_down = h_down + (density - exchange) * (down[a, a] @ down[b, b])
    total = kron(h_up, eye_down, format="csr")
    total = total + kron(eye_up, h_down, format="csr")
    for i, strength in enumerate(repulsion):
        if strength:
            total = total + strength * kron(up[i, i], down[i, i], format="csr")
    for a, b, density, exchange, pair_hopping in pairs:
        if density:
            total = total + density * (
                kron(up[a, a], down[b, b], format="csr")
                + kron(up[b, b], down[a, a], format="csr"))
        if exchange:
            total = total + exchange * (
                kron(up[a, b], down[b, a], format="csr")
                + kron(up[b, a], down[a, b], format="csr"))
            if pair_hopping:
                total = total + exchange * (
                    kron(up[a, b], down[a, b], format="csr")
                    + kron(up[b, a], down[b, a], format="csr"))
    return total


def lowest(matrix, count):
    if matrix.shape[0] <= 400:
        return np.linalg.eigvalsh(matrix.toarray())[:count]
    start = np.random.default_rng(7).normal(size=matrix.shape[0])
    values = eigsh(matrix, k=count, which="SA", ncv=48, tol=1e-11,
                   v0=start, return_eigenvectors=False, maxiter=5000)
    return np.sort(values)


def bond_hopping(direction, t, pi_ratio):
    """Slater-Koster hopping from the in-plane Cu orbital to p_c, p_b."""
    l, m = direction
    radial = t * 2 * l * m
    tangential = -pi_ratio * 2 * t / np.sqrt(3) * (l * l - m * m)
    return radial * np.array([l, m]) + tangential * np.array([-m, l])


def cluster(theta, level_b, level_c, t=T_PD, pi=0.0, direct=0.0,
            pp=0.0, repel=0.0, outer=False, side=None):
    """side=(hopping, transfer energy) includes the Ge orbitals explicitly."""
    half = np.radians(theta / 2)
    x, y = BOND * np.sin(half), BOND * np.cos(half)
    coppers = np.array([[-x, 0.0], [x, 0.0]])
    oxygens = [[0.0, y], [0.0, -y]]
    if outer:
        oxygens += [[s * 2 * x, r * y] for s in (-1, 1) for r in (-1, 1)]
    oxygens = np.array(oxygens)
    n_o = len(oxygens)
    size = 2 + 2 * n_o + (n_o if side else 0)
    h, repulsion, pairs = np.zeros((size, size)), np.zeros(size), []
    repulsion[:2] = U_D
    for o, position in enumerate(oxygens):
        c, b = 2 + 2 * o, 3 + 2 * o
        h[c, c], h[b, b] = level_c - repel, level_b - repel
        repulsion[[c, b]] = U_P
        pairs.append((c, b, U_P - 2 * J_P, J_P, True))
        for cu, origin in enumerate(coppers):
            vector = position - origin
            length = np.linalg.norm(vector)
            if length < 1.01 * BOND:
                h[cu, [c, b]] = bond_hopping(vector / length, t, pi)
                h[[c, b], cu] = h[cu, [c, b]]
                if direct or repel:
                    pairs += [(cu, p, repel, direct, False) for p in (c, b)]
        if side:
            ge = 2 + 2 * n_o + o
            h[ge, ge] = level_b - side[1]
            h[ge, b] = h[b, ge] = side[0]
    for o1, o2 in combinations(range(n_o), 2):
        vector = oxygens[o2] - oxygens[o1]
        length = np.linalg.norm(vector)
        if pp and length < 1.9 * BOND:
            unit = vector / length
            electron = PP_PI * np.eye(2)
            electron += (PP_SIGMA - PP_PI) * np.outer(unit, unit)
            block = -pp * electron * (PP_LENGTH / length) ** 3
            s1, s2 = slice(2 + 2 * o1, 4 + 2 * o1), slice(2 + 2 * o2, 4 + 2 * o2)
            h[s1, s2], h[s2, s1] = block, block.T
    return h, repulsion, pairs, (n_o if side else 0)


def exchange_j(*args, **options):
    h, repulsion, pairs, n_side = cluster(*args, **options)
    n = 1 + n_side
    triplet = lowest(many_body(h, repulsion, pairs, n + 1, n - 1), 1)[0]
    pair = lowest(many_body(h, repulsion, pairs, n, n), 2)
    assert np.min(abs(pair - triplet)) < 1e-7
    return 2 * triplet - pair.sum()


def side_shifts(g, w):
    """Hole-level shifts of p_b and p_c from one oxygen plus one Ge."""
    h = np.diag([0.0, 0.0, -w])          # order: p_b, p_c, Ge
    h[0, 2] = h[2, 0] = g
    repulsion = np.array([U_P, U_P, 0.0])
    pairs = [(0, 1, U_P - 2 * J_P, J_P, True)]
    reference = lowest(many_body(h, repulsion, pairs, 1, 1), 1)[0]
    matrix = many_body(h, repulsion, pairs, 2, 1).toarray()
    n_up = transfer_operators(3, 2)[1, 1].diagonal()
    n_down = transfer_operators(3, 1)[1, 1].diagonal()
    parity = np.rint(np.add.outer(n_up, n_down).ravel()).astype(int) % 2
    return [np.linalg.eigvalsh(matrix[np.ix_(parity == p, parity == p)])[0]
            - reference for p in (0, 1)]


def side_shifts_formula(g, w):
    u_prime = U_P - 2 * J_P
    blocked = 0.5 / (w + U_P + J_P) + 0.5 / (w + U_P - J_P)
    free = 1.5 / (w + u_prime - J_P) + 0.5 / (w + u_prime + J_P)
    return [g * g * (2 / w - blocked), g * g * (2 / w - free)]


def path_hopping(theta, d_b, d_c, t=T_PD, pi=0.0):
    half = np.radians(theta / 2)
    gamma, beta = bond_hopping((np.sin(half), np.cos(half)), t, pi)
    return beta, gamma, beta**2 / d_b - gamma**2 / d_c


def fourth_order(theta, d_b, d_c, t=T_PD, pi=0.0, direct=0.0):
    beta, gamma, tau = path_hopping(theta, d_b, d_c, t, pi)
    tau2 = beta**2 / d_b**2 - gamma**2 / d_c**2
    a = np.array([2 * beta**2 / d_b, -2 * gamma**2 / d_c])
    m = np.array([[2 * d_b + U_P, J_P], [J_P, 2 * d_c + U_P]])
    cross = 2 * beta * gamma * (1 / d_b + 1 / d_c)
    return np.array([
        16 * tau**2 / U_D,
        8 * tau * tau2,
        4 * a @ np.linalg.solve(m, a),
        -2 * cross**2 / (d_b + d_c + U_P - 3 * J_P),
        -8 * direct * (beta**2 / d_b**2 + gamma**2 / d_c**2)])


# Side-orbital shifts: many-body diagonalization against perturbation theory.
weak_exact = np.array(side_shifts(0.05, W_SIDE))
weak_formula = np.array(side_shifts_formula(0.05, W_SIDE))
assert np.allclose(weak_exact, weak_formula, rtol=1e-3, atol=0)
shift_b, shift_c = side_shifts(G_SIDE, W_SIDE)
splitting = shift_b - shift_c
assert splitting > 0
D_B, D_C = DELTA + splitting / 2, DELTA - splitting / 2
bare_level = DELTA - (shift_b + shift_c) / 2

# One-hole spectrum: cancellation at 90 degrees and its removal.
weak_t = 0.05 * T_PD
for theta, d_b, d_c in [(90, DELTA, DELTA), (90, D_B, D_C), (98, D_B, D_C)]:
    levels = np.linalg.eigvalsh(cluster(theta, d_b, d_c, t=weak_t)[0])
    expected = 4 * abs(path_hopping(theta, d_b, d_c, t=weak_t)[2])
    assert abs(levels[1] - levels[0] - expected) < 0.01 * expected + 1e-12

# Two-hole exchange: extrapolation to weak hopping against fourth order.
# K scales as hopping squared so every retained term has the same order.
formula_errors = []
for theta, d_b, d_c in [(90, DELTA, DELTA), (90, D_B, D_C), (98, D_B, D_C)]:
    scaled = []
    for scale in (0.1, 0.05):
        value = exchange_j(theta, d_b, d_c, t=scale * T_PD, pi=PI_RATIO,
                           direct=scale**2 * K_PD)
        scaled.append(value / scale**4)
    limit = (4 * scaled[1] - scaled[0]) / 3
    terms = fourth_order(theta, d_b, d_c, pi=PI_RATIO, direct=K_PD)
    error = abs(limit - terms.sum()) / np.max(abs(terms))
    formula_errors.append(error)
    assert error < 2e-3

# Compare absent, effective and explicit side groups in each model.
models = {
    "sigma bonds only": {},
    "+ Cu-O pi": {"pi": PI_RATIO},
    "+ direct exchange": {"direct": K_PD},
    "+ O-O hopping": {"pp": 1.0},
    "all three": {"pi": PI_RATIO, "direct": K_PD, "pp": 1.0}}
results = {}
for name, options in models.items():
    absent = exchange_j(ANGLE, DELTA, DELTA, **options)
    effective = exchange_j(ANGLE, D_B, D_C, **options)
    explicit = exchange_j(ANGLE, bare_level, bare_level,
                          side=(G_SIDE, W_SIDE), **options)
    assert effective > absent and explicit > absent
    results[name] = (absent, effective, explicit)
full = models["all three"]

j90_equal = exchange_j(90, DELTA, DELTA)
j90_split = exchange_j(90, D_B, D_C)
assert j90_equal < 0 and j90_split > j90_equal
critical_split = brentq(
    lambda s: exchange_j(90, DELTA + s / 2, DELTA - s / 2), 0, 3, xtol=1e-5)
angle_absent = brentq(
    lambda a: exchange_j(a, DELTA, DELTA, **full), 90, 125, xtol=1e-4)
angle_side = brentq(
    lambda a: exchange_j(a, D_B, D_C, **full), 90, 125, xtol=1e-4)
assert angle_side < angle_absent
j_reversed = exchange_j(ANGLE, D_C, D_B, **full)
assert j_reversed < results["all three"][0]

# Sensitivity checks, including a larger oxygen environment.
j_unadjusted = exchange_j(ANGLE, DELTA, DELTA,
                          side=(G_SIDE, W_SIDE), **full)
g_tilt = G_SIDE * np.cos(np.radians(TILT))
tilt_level = DELTA - sum(side_shifts(g_tilt, W_SIDE)) / 2
j_tilt = exchange_j(ANGLE, tilt_level, tilt_level,
                    side=(g_tilt, W_SIDE), **full)
repel_absent = exchange_j(ANGLE, DELTA, DELTA, repel=V_PD, **full)
repel_side = exchange_j(ANGLE, D_B, D_C, repel=V_PD, **full)
large_absent = exchange_j(ANGLE, DELTA, DELTA, outer=True, **full)
large_side = exchange_j(ANGLE, D_B, D_C, outer=True, **full)

print(f"Geometry: Cu-O {BOND:.2f} angstrom; angle {ANGLE:.1f} degrees")
print(f"Mean Delta {DELTA:.2f} eV; t_pd {T_PD:.2f} eV; U_d {U_D:.2f} eV")
print(f"U_p {U_P:.2f} eV; J_p {J_P:.2f} eV; K_pd {K_PD:.3f} eV")
print(f"pi/sigma magnitude ratio {PI_RATIO:.2f} (dimensionless)")
print(f"O-O sigma {PP_SIGMA:.2f} eV; pi {PP_PI:.2f} eV at {PP_LENGTH:.2f} angstrom")
print(f"O-Ge hopping {G_SIDE:.2f} eV; transfer energy {W_SIDE:.2f} eV")
print(f"Ge shifts: p_b {shift_b:.4f} eV; p_c {shift_c:.4f} eV")
pt_b, pt_c = side_shifts_formula(G_SIDE, W_SIDE)
print(f"Second-order shifts: p_b {pt_b:.4f} eV; p_c {pt_c:.4f} eV")
print(f"Splitting {splitting:.4f} eV; D_b {D_B:.4f} eV; D_c {D_C:.4f} eV")
print(f"Bare p level with Ge, mean held fixed: {bare_level:.4f} eV")
for theta in (90.0, ANGLE):
    tau_0 = path_hopping(theta, DELTA, DELTA)[2] * 1000
    tau_g = path_hopping(theta, D_B, D_C)[2] * 1000
    print(f"tau at {theta:.0f} deg, sigma only: no Ge {tau_0:.2f} meV; Ge {tau_g:.2f} meV")
print(f"Largest weak-hopping formula error: {max(formula_errors):.2e} of largest term")
labels = ("Cu double occupancy", "different oxygens", "same-O singlet",
          "same-O triplet")
terms_0 = fourth_order(ANGLE, DELTA, DELTA)[:4] * 1000
terms_g = fourth_order(ANGLE, D_B, D_C)[:4] * 1000
print("Fourth-order terms at example angle, sigma only (meV): no Ge; Ge")
for label, value_0, value_g in zip(labels, terms_0, terms_g):
    print(f"  {label}: {value_0:.2f}; {value_g:.2f}")
print(f"  sum: {terms_0.sum():.2f}; {terms_g.sum():.2f}")
print("Diagonalized J (meV): no Ge; split levels; explicit Ge")
for name, values in results.items():
    print(f"  {name}: " + "; ".join(f"{1000 * value:.2f}" for value in values))
print(f"J at 90 deg, sigma only: equal {1000*j90_equal:.2f} meV; split {1000*j90_split:.2f} meV")
print(f"Splitting for J=0 at 90 deg, sigma only: {critical_split:.3f} eV")
print(f"Obtuse crossing angle in the small cluster, all three: no Ge {angle_absent:.2f} deg; split {angle_side:.2f} deg")
print(f"J with reversed splitting, all three: {1000*j_reversed:.2f} meV")
print(f"J with explicit Ge, mean not readjusted: {1000*j_unadjusted:.2f} meV")
print(f"J with explicit Ge tilted {TILT:.0f} deg: {1000*j_tilt:.2f} meV")
print(f"With Cu-O repulsion {V_PD:.2f} eV: no Ge {1000*repel_absent:.2f} meV; split {1000*repel_side:.2f} meV")
print(f"Cu2O6 cell: no Ge {1000*large_absent:.2f} meV; split {1000*large_side:.2f} meV")
cell_0 = 1000 * (large_absent - results["all three"][0])
cell_g = 1000 * (large_side - results["all three"][1])
print(f"Cell shift Cu2O2 to Cu2O6: no Ge {cell_0:.2f} meV; split {cell_g:.2f} meV")
main_j = results["all three"][2]
print(f"Main explicit-Ge J: {1000*main_j:.2f} meV = {main_j*e/k_boltzmann:.1f} K")
print("verified")
```

It prints:

```
Geometry: Cu-O 1.94 angstrom; angle 98.0 degrees
Mean Delta 3.50 eV; t_pd 1.10 eV; U_d 8.50 eV
U_p 4.00 eV; J_p 0.60 eV; K_pd 0.050 eV
pi/sigma magnitude ratio 0.45 (dimensionless)
O-O sigma 0.90 eV; pi -0.25 eV at 2.50 angstrom
O-Ge hopping 3.00 eV; transfer energy 8.00 eV
Ge shifts: p_b 1.2580 eV; p_c 0.3864 eV
Second-order shifts: p_b 1.4981 eV; p_c 0.5317 eV
Splitting 0.8716 eV; D_b 3.9358 eV; D_c 3.0642 eV
Bare p level with Ge, mean held fixed: 2.6778 eV
tau at 90 deg, sigma only: no Ge 0.00 meV; Ge -43.72 meV
tau at 98 deg, sigma only: no Ge -47.18 meV; Ge -90.80 meV
Largest weak-hopping formula error: 2.24e-05 of largest term
Fourth-order terms at example angle, sigma only (meV): no Ge; Ge
  Cu double occupancy: 4.19; 15.52
  different oxygens: 5.09; 28.34
  same-O singlet: 89.95; 104.43
  same-O triplet: -98.01; -101.12
  sum: 1.22; 47.17
Diagonalized J (meV): no Ge; split levels; explicit Ge
  sigma bonds only: 1.88; 20.67; 31.82
  + Cu-O pi: 23.55; 55.24; 68.79
  + direct exchange: -19.62; -1.88; 10.37
  + O-O hopping: -7.59; 7.82; 22.54
  all three: -17.97; 14.83; 36.12
J at 90 deg, sigma only: equal -5.25 meV; split 0.59 meV
Splitting for J=0 at 90 deg, sigma only: 0.827 eV
Obtuse crossing angle in the small cluster, all three: no Ge 100.79 deg; split 96.26 deg
J with reversed splitting, all three: -35.81 meV
J with explicit Ge, mean not readjusted: 22.66 meV
J with explicit Ge tilted 20 deg: 29.68 meV
With Cu-O repulsion 1.00 eV: no Ge -22.39 meV; split 24.21 meV
Cu2O6 cell: no Ge 18.54 meV; split 66.30 meV
Cell shift Cu2O2 to Cu2O6: no Ge 36.51 meV; split 51.48 meV
Main explicit-Ge J: 36.12 meV = 419.2 K
verified
```
